**Numerical tests of the adiabatic current and the Rice–Mele pump**

The program tests that a slowly driven full band transports $N=-(1/2\pi)\iint\Omega_{kt}\,dk\,dt$ particles per spin, where $\Omega_{kt}$ is the Berry curvature in wave number $k$ and time $t$. The cycle is $\delta=\delta_0\cos\phi$, $\Delta=\Delta_0\sin\phi$, with dimerization $\delta$, site energies $\pm\Delta$ and mean hopping $J_0$. It asserts that the curvature formula agrees with small loops of numerical eigenvectors at four points, and that its integral over the cycle is 1. For four loops it asserts that lattice Chern numbers equal a count of signed crossings; the output shows 1, −1, 0 and 2. The time-dependent Schrödinger equation is asserted to reproduce the drive-induced velocity within 2% of its peak, and to give $N$ close to 1 for a 50 ms cycle, also on a real-space ring and with a trap tilt. Faster cycles miss the integer: the output shows 0.229 at 1 ms and 0.990 at 10 ms. The parameters come from a plane-wave calculation for ytterbium-171 in an optical superlattice, whose lowest band is also asserted to have $N=1$. The thermal values and the contact energy are printed as estimates and are not asserted.

## Check in Python

```python
"""
Result under test: a filled band driven slowly round a closed cycle carries
    N = -(1/2 pi) * integral of Omega_kt dk dt      particles per spin,
    Omega_kt = i(<d_k u|d_t u> - <d_t u|d_k u>),
and N = +1 for the Rice-Mele cycle delta = delta0 cos(phi), Delta = Delta0 sin(phi).
Symbols: q = k d (d = cell length); site A at -d/4 with energy +Delta, site B at
+d/4 with energy -Delta; hopping -(J0+delta) in the cell, -(J0-delta) between cells.
Energies are divided by h and given in kHz, times in ms, displacements in cells.
Example: ytterbium-171 atoms in an optical superlattice (rough typical depths).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

TWO_PI = 2 * np.pi

# ---------- continuous superlattice, plane waves ----------
cell = 532e-9                                   # m
mass = 170.936 * const.atomic_mass              # kg
site_gap = cell / 2
recoil = const.h / (8 * mass * site_gap**2) / 1e3   # kHz, short lattice
depth_short, depth_long = 2.0, 1.0              # in recoil energies


def band_transport(states):
    """Sum of plaquette phases / 2 pi = -(1/2 pi) * integral of Omega.
    states[iq, iphi, :] includes the closing row and column."""
    a, b = states[:-1, :-1], states[1:, :-1]
    c, d = states[1:, 1:], states[:-1, 1:]

    def dot(x, y):
        return np.sum(x.conj() * y, axis=-1)
    return np.angle(dot(a, b) * dot(b, c) * dot(c, d) * dot(d, a)).sum() / TWO_PI


n_kappa, n_phase = 40, 60
waves = np.arange(-7, 8)
kappa = np.arange(n_kappa) / n_kappa
phase = TWO_PI * np.arange(n_phase) / n_phase
size = len(waves)
H_cont = np.zeros((n_kappa, n_phase, size, size), complex)
H_cont += np.eye(size) * ((kappa[:, None] + waves)**2)[:, None, None, :]
H_cont += depth_short / 4 * (np.eye(size, k=2) + np.eye(size, k=-2))
shift = np.exp(-1j * phase)[None, :, None, None]
H_cont -= depth_long / 4 * (shift * np.eye(size, k=-1)
                            + shift.conj() * np.eye(size, k=1))
E_cont, vec_cont = np.linalg.eigh(H_cont)
E_cont = E_cont * recoil
low = vec_cont[..., 0]
low = np.concatenate([low, np.roll(low[:1], -1, axis=-1)], axis=0)
low = np.concatenate([low, low[:, :1]], axis=1)
N_continuum = band_transport(low)
assert abs(N_continuum - 1) < 1e-6

gap_cont = E_cont[..., 1] - E_cont[..., 0]
gap_third = (E_cont[..., 2] - E_cont[..., 1]).min()
J0 = gap_cont[0, 0] / 4
delta0 = gap_cont[n_kappa // 2, 0] / 4
Delta0 = gap_cont[n_kappa // 2, n_phase // 4] / 2


# ---------- Rice-Mele model ----------
def half_gap(q, phi):
    return np.sqrt((2 * J0 * np.cos(q / 2))**2
                   + (2 * delta0 * np.cos(phi) * np.sin(q / 2))**2
                   + (Delta0 * np.sin(phi))**2)


def off_diagonal(q, delta):
    return -((J0 + delta) * np.exp(0.5j * q) + (J0 - delta) * np.exp(-0.5j * q))


def eigenstate(q, delta, Delta, band=0):
    q, delta, Delta = np.broadcast_arrays(q, delta, Delta)
    H = np.zeros(q.shape + (2, 2), complex)
    H[..., 0, 0], H[..., 1, 1] = Delta, -Delta
    H[..., 0, 1] = off_diagonal(q, delta)
    H[..., 1, 0] = H[..., 0, 1].conj()
    return np.linalg.eigh(H)[1][..., band]


def curvature_formula(q, phi):
    """Displacement in cells per unit phi of the lower-band state q."""
    top = np.cos(phi)**2 + np.sin(q / 2)**2 * np.sin(phi)**2
    return J0 * delta0 * Delta0 * top / half_gap(q, phi)**3


gap_model = 2 * half_gap(TWO_PI * kappa[:, None], phase[None, :])
gap_mismatch = np.abs(gap_model - gap_cont).max()

# local curvature from small loops of numerical eigenvectors
step = 2e-3
for q_c, phi_c in [(2.9, 0.2), (1.1, 1.3), (-2.0, 3.6), (0.4, 5.0)]:
    q_loop = q_c + step * np.array([[-0.5], [0.5]])
    phi_loop = phi_c + step * np.array([[-0.5, 0.5]])
    u = eigenstate(q_loop, delta0 * np.cos(phi_loop), Delta0 * np.sin(phi_loop))
    numeric = band_transport(u) * TWO_PI / step**2
    assert abs(numeric / curvature_formula(q_c, phi_c) - 1) < 1e-3

# integral of the formula over the torus, and over parts of the cycle
q_fine = TWO_PI * (np.arange(400) + 0.5) / 400 - np.pi
phi_fine = TWO_PI * np.arange(400) / 400
D_of_q = curvature_formula(q_fine[:, None], phi_fine[None, :]).mean(axis=1) * TWO_PI
N_formula = D_of_q.mean()
assert abs(N_formula - 1) < 1e-8


def moved_until(phi_end):
    x, w = np.polynomial.legendre.leggauss(80)
    phi = phi_end * (x + 1) / 2
    rate = curvature_formula(q_fine[:, None], phi[None, :]).mean(axis=0)
    return np.sum(w * rate) * phi_end / 2


moved = [moved_until(f * np.pi) for f in (0.25, 0.5, 1.0)]
assert abs(moved[1] - 0.25) < 1e-7 and abs(moved[2] - 0.5) < 1e-7

# crossing rule against lattice Chern numbers for different loops
loops = {
    "once round": (lambda p: np.cos(p), lambda p: np.sin(p)),
    "reversed": (lambda p: np.cos(p), lambda p: -np.sin(p)),
    "not encircling": (lambda p: np.cos(p), lambda p: np.sin(p) + 2),
    "twice round": (lambda p: np.cos(2 * p), lambda p: np.sin(2 * p)),
}
loop_results = {}
q_grid = TWO_PI * np.arange(60) / 60
phi_grid = TWO_PI * np.arange(160) / 160
phi_cross = TWO_PI * (np.arange(1000) + 0.37) / 1000
for name, (f_delta, f_Delta) in loops.items():
    u = eigenstate(q_grid[:, None], delta0 * f_delta(phi_grid)[None, :],
                   Delta0 * f_Delta(phi_grid)[None, :])
    u = np.concatenate([u, u[:1] * np.array([1, -1])], axis=0)
    u = np.concatenate([u, u[:, :1]], axis=1)
    chern = band_transport(u)
    sign = np.sign(f_delta(phi_cross))
    jump = (np.roll(sign, -1) - sign) / 2
    crossing = -0.5 * np.sum(jump * np.sign(f_Delta(phi_cross)))
    assert abs(chern - crossing) < 1e-6
    loop_results[name] = chern
assert abs(loop_results["once round"] - 1) < 1e-6


# ---------- time-dependent Schroedinger equation ----------
def ramp(t, period):
    s = t / period
    return np.pi / 2 + TWO_PI * s - np.sin(TWO_PI * s)


n_q = 64
q_start = TWO_PI * (np.arange(n_q) + 0.5) / n_q - np.pi


def velocity(a, b, q, delta):
    slope = -0.5j * ((J0 + delta) * np.exp(0.5j * q)
                     - (J0 - delta) * np.exp(-0.5j * q))
    return TWO_PI * 2 * np.real(a.conj() * slope * b)


def evolve(period, band=0, tilt=0.0, look=0.4):
    """Displacement in cells after one cycle, and velocities at look*period."""
    def rhs(t, y):
        a, b = y[:n_q], y[n_q:2 * n_q]
        phi = ramp(t, period)
        delta, Delta = delta0 * np.cos(phi), Delta0 * np.sin(phi)
        q = q_start + TWO_PI * tilt * t
        hab = off_diagonal(q, delta)
        out = np.empty_like(y)
        out[:n_q] = -1j * TWO_PI * (Delta * a + hab * b)
        out[n_q:2 * n_q] = -1j * TWO_PI * (hab.conj() * a - Delta * b)
        out[-1] = velocity(a, b, q, delta).mean()
        return out
    u = eigenstate(q_start, delta0 * np.cos(np.pi / 2), Delta0, band)
    y0 = np.concatenate([u[:, 0], u[:, 1], [0]]).astype(complex)
    sol = solve_ivp(rhs, (0, period), y0, method="DOP853", rtol=1e-8,
                    atol=1e-10, t_eval=[look * period, period])
    assert sol.success
    y = sol.y[:, 0]
    phi = ramp(look * period, period)
    v = velocity(y[:n_q], y[n_q:2 * n_q], q_start + TWO_PI * tilt * look * period,
                 delta0 * np.cos(phi))
    return sol.y[-1, -1].real, v


# velocity of each pair (q, -q), where the group velocity cancels
slow = 200.0
look = 0.4
N_slow, v_slow = evolve(slow, look=look)
phi_look = ramp(look * slow, slow)
phi_rate = TWO_PI / slow * (1 - np.cos(TWO_PI * look))
v_pair = (v_slow + v_slow[::-1]) / 2
v_formula = curvature_formula(q_start, phi_look) * phi_rate
velocity_error = np.abs(v_pair - v_formula).max() / v_formula.max()
assert velocity_error < 0.02

period = 50.0
periods = [1.0, 2.0, 5.0, 10.0, period]
N_period = [evolve(p)[0] for p in periods]
assert abs(N_period[-1] - 1) < 2e-3
assert max(abs(N_period[0] - 1), abs(N_period[1] - 1)) > 0.01
N_upper = evolve(period, band=1)[0]
assert abs(N_upper + 1) < 2e-3


# ---------- real-space ring: count particles crossing one bond ----------
def ring_count(period, cells=20):
    def apply(A, B, delta, Delta):
        J1, J2 = J0 + delta, J0 - delta
        return (Delta * A - J1 * B - J2 * np.roll(B, 1, axis=0),
                -Delta * B - J1 * A - J2 * np.roll(A, -1, axis=0))
    eye, zero = np.eye(cells), np.zeros((cells, cells))
    start_delta = delta0 * np.cos(np.pi / 2)
    left = np.vstack(apply(eye, zero, start_delta, Delta0))
    right = np.vstack(apply(zero, eye, start_delta, Delta0))
    filled = np.linalg.eigh(np.hstack([left, right]))[1][:, :cells]

    def rhs(t, y):
        A, B = y[:-1].reshape(2, cells, cells)
        phi = ramp(t, period)
        delta = delta0 * np.cos(phi)
        HA, HB = apply(A, B, delta, Delta0 * np.sin(phi))
        flow = -2 * TWO_PI * (J0 - delta) * np.imag(np.vdot(A[1], B[0]))
        return np.concatenate([-1j * TWO_PI * HA.ravel(),
                               -1j * TWO_PI * HB.ravel(), [flow]])
    y0 = np.concatenate([filled.ravel(), [0]]).astype(complex)
    sol = solve_ivp(rhs, (0, period), y0, method="DOP853", rtol=1e-7,
                    atol=1e-9, t_eval=[period])
    assert sol.success
    return sol.y[-1, -1].real


N_ring = ring_count(period)
assert abs(N_ring - 1) < 3e-3

# ---------- sizes of neglected effects ----------
temperature = 10e-9                                            # K
kT = const.k * temperature / const.h / 1e3                     # kHz


def thermal_number(phi_start):
    return np.mean(np.tanh(half_gap(q_fine, phi_start) / (2 * kT)) * D_of_q)


trap_frequency, trap_offset = 20.0, 10e-6                      # Hz, m
tilt = mass * (TWO_PI * trap_frequency)**2 * trap_offset * cell / const.h / 1e3
N_tilt = evolve(period, tilt=tilt)[0]
assert abs(N_tilt - 1) < 0.02

bohr = const.physical_constants["Bohr radius"][0]
scattering = 3 * bohr                                          # rough magnitude
transverse = 20.0                                              # kHz
axial = 2 * np.sqrt(depth_short) * recoil                      # kHz


def width(freq_khz):
    return np.sqrt(const.hbar / (2 * mass * TWO_PI * freq_khz * 1e3))


overlap = 1 / ((2 * np.sqrt(np.pi))**3 * width(transverse)**2 * width(axial))
U = 4 * np.pi * const.hbar**2 * scattering / mass * overlap / const.h / 1e3

# ---------- output ----------
print(f"cell length: {cell*1e9:.0f} nm")
print(f"short-lattice recoil energy / h: {recoil:.3f} kHz")
print(f"lattice depths short, long: {depth_short:.1f}, {depth_long:.1f} recoil energies")
print(f"J0: {J0:.4f} kHz")
print(f"delta0: {delta0:.4f} kHz")
print(f"Delta0: {Delta0:.4f} kHz")
print(f"strong, weak hopping at phi=0: {J0+delta0:.4f}, {J0-delta0:.4f} kHz")
print(f"smallest model gap on the grid: {gap_model.min():.4f} kHz")
print(f"N from curvature formula: {N_formula:.10f} per spin")
for f, m in zip(("pi/4", "pi/2", "pi"), moved):
    print(f"displacement from phi=0 to {f}: {m:.6f} cells")
for name, value in loop_results.items():
    print(f"Chern transport, loop {name}: {value:.6f}")
print(f"slow test cycle: {slow:.0f} ms, N = {N_slow:.6f}")
print(f"largest velocity error / peak velocity there: {velocity_error:.2e}")
for p, value in zip(periods, N_period):
    print(f"N from Schroedinger equation, period {p:.0f} ms: {value:.6f}")
print(f"N, upper band filled instead, {period:.0f} ms: {N_upper:.6f}")
print(f"atoms across one bond of 20-cell ring, {period:.0f} ms: {N_ring:.6f}")
print(f"mean drift speed: {cell*1e6/(period*1e-3):.3f} um/s")
print(f"electron version, charge magnitude per cycle, two spins: {2*const.e*1e18:.4f} aC")
print(f"continuous lattice, N of lowest band: {N_continuum:.6f}")
print(f"continuous lattice, smallest gap bands 1-2: {gap_cont.min():.4f} kHz")
print(f"continuous lattice, smallest gap bands 2-3: {gap_third:.4f} kHz")
print(f"largest model error of gap 1-2: {gap_mismatch:.4f} kHz")
print(f"temperature: {temperature*1e9:.0f} nK, kT/h = {kT:.4f} kHz")
print(f"thermal N, prepared at phi=pi/2: {thermal_number(np.pi/2):.5f}")
print(f"thermal N, prepared at phi=0: {thermal_number(0.0):.5f}")
print(f"trap: {trap_frequency:.0f} Hz, distance from centre {trap_offset*1e6:.0f} um")
print(f"trap tilt per cell: {tilt:.4f} kHz")
print(f"N with this tilt, {period:.0f} ms: {N_tilt:.6f}")
print(f"assumed scattering length magnitude: {scattering/bohr:.0f} Bohr radii (rough)")
print(f"assumed transverse trap frequency: {transverse:.0f} kHz")
print(f"contact energy of two spins on one site: {U:.4f} kHz")
print("OK")
```

Output:

```
cell length: 532 nm
short-lattice recoil energy / h: 4.124 kHz
lattice depths short, long: 2.0, 1.0 recoil energies
J0: 0.6547 kHz
delta0: 0.2748 kHz
Delta0: 1.4516 kHz
strong, weak hopping at phi=0: 0.9295, 0.3799 kHz
smallest model gap on the grid: 1.0991 kHz
N from curvature formula: 1.0000000000 per spin
displacement from phi=0 to pi/4: 0.210802 cells
displacement from phi=0 to pi/2: 0.250000 cells
displacement from phi=0 to pi: 0.500000 cells
Chern transport, loop once round: 1.000000
Chern transport, loop reversed: -1.000000
Chern transport, loop not encircling: 0.000000
Chern transport, loop twice round: 2.000000
slow test cycle: 200 ms, N = 1.000000
largest velocity error / peak velocity there: 5.54e-04
N from Schroedinger equation, period 1 ms: 0.228737
N from Schroedinger equation, period 2 ms: 0.810239
N from Schroedinger equation, period 5 ms: 0.893806
N from Schroedinger equation, period 10 ms: 0.989752
N from Schroedinger equation, period 50 ms: 1.000000
N, upper band filled instead, 50 ms: -1.000000
atoms across one bond of 20-cell ring, 50 ms: 1.000000
mean drift speed: 10.640 um/s
electron version, charge magnitude per cycle, two spins: 0.3204 aC
continuous lattice, N of lowest band: 1.000000
continuous lattice, smallest gap bands 1-2: 1.0991 kHz
continuous lattice, smallest gap bands 2-3: 3.2238 kHz
largest model error of gap 1-2: 0.1167 kHz
temperature: 10 nK, kT/h = 0.2084 kHz
thermal N, prepared at phi=pi/2: 0.99878
thermal N, prepared at phi=0: 0.92833
trap: 20 Hz, distance from centre 10 um
trap tilt per cell: 0.0360 kHz
N with this tilt, 50 ms: 1.000431
assumed scattering length magnitude: 3 Bohr radii (rough)
assumed transverse trap frequency: 20 kHz
contact energy of two spins on one site: 0.0356 kHz
OK
```
